# Seebeck coefficient of a magnetic tunnel junction with perpendicular magnetizations

## Problem

A magnetic tunnel junction consists of two ferromagnetic metals separated by a thin insulator. The angle between their magnetizations is $\theta$. In the parallel state (P, $\theta=0$) and the antiparallel state (AP, $\theta=180^\circ$) the conductances and Seebeck coefficients satisfy

$$G_P=2G_{AP},\qquad S_P=20\ \mu\text{V/K},\qquad S_{AP}=50\ \mu\text{V/K}.$$

The temperature difference $\Delta T=T_{hot}-T_{cold}$ across the barrier is small and is the same in all magnetic states.

(a) Show that, for elastic tunnelling through an opaque barrier that does not act on spin, the transmission at each energy is linear in $\cos\theta$.

(b) Derive $S(\theta)$ and evaluate it at $\theta=90^\circ$. Someone argues that $90^\circ$ is halfway between the two states, so that the answer must be the plain mean, $35\ \mu$V/K. Decide whether this is right.

(c) Find the angle at which the Seebeck coefficient does equal $35\ \mu$V/K.

(d) Suppose it is known only that the total conductance $G(\theta)$ is linear in $\cos\theta$. Does the result of (b) still follow?

(e) A junction 100 nm square has a resistance-area product of $10\ \Omega\,\mu\text{m}^2$ in the parallel state, and $\Delta T=10$ mK at 300 K. Find the open-circuit voltage at $90^\circ$, and estimate how far effects outside the model would change the conclusions.

## Solution

### Current, conductance and Seebeck coefficient

Let $V=V_{hot}-V_{cold}$, and count the electric current $I$ as positive from hot to cold. The electron charge is $-e$. Let $\mathcal T(E,\theta)$ be the transmission at energy $E$, summed over spins and transverse modes. Electrons leaving the hot side carry negative charge, so

$$I=-\frac{e}{h}\int \mathcal T(E,\theta)\,[f_{hot}(E)-f_{cold}(E)]\,dE .$$

The Fermi function $f$ depends on energy through $(E-\mu)/k_BT$. Small changes $\delta\mu$ and $\delta T$ therefore give

$$\delta f=\left(-\frac{\partial f}{\partial E}\right)\left[\delta\mu+\frac{E-\mu}{T}\,\delta T\right].$$

Here $\delta\mu=\mu_{hot}-\mu_{cold}=-eV$, because a higher electric potential lowers the energy of an electron. Define

$$K_n(\theta)=\int (E-\mu)^n\,\mathcal T(E,\theta)\left(-\frac{\partial f}{\partial E}\right)dE .$$

To first order in $V$ and $\Delta T$,

$$I=\frac{e^2}{h}K_0\,V-\frac{e}{hT}K_1\,\Delta T\equiv G\,V+G S\,\Delta T .$$

Comparing the terms gives

$$G=\frac{e^2}{h}K_0,\qquad GS=-\frac{e}{hT}K_1,\qquad S=-\frac{K_1}{eT\,K_0}.$$

At open circuit $I=0$, so $V=-S\,\Delta T$. A positive $S$ makes the hot side negative in this convention.

Both $G$ and the product $GS$ are linear in the transmission. Their ratio $S$ is not. The product has a direct meaning: $GS\,\Delta T$ is the current that flows when the two sides are short-circuited.

### (a) The angular dependence of the transmission

Consider one energy and one transverse mode, conserved in tunnelling. At the left face, spin along the left magnetization is conserved. An electron with spin $s$ enters the barrier with an amplitude $l_s$. The barrier attenuates both spins equally and does not rotate them. At the right face, spin along the right magnetization is conserved, and spin $s'$ leaves with an amplitude $r_{s'}$. With attenuation and velocity factors absorbed in $l_s$ and $r_{s'}$, the amplitude for the whole passage is

$$A_{s's}=r_{s'}\,\langle s'_\theta|s\rangle\,l_s ,$$

where $|s'_\theta\rangle$ is a spin state along the right magnetization. For a spin one-half,

$$|\langle\uparrow_\theta|\uparrow\rangle|^2=|\langle\downarrow_\theta|\downarrow\rangle|^2=\cos^2\frac{\theta}{2},\qquad
|\langle\downarrow_\theta|\uparrow\rangle|^2=|\langle\uparrow_\theta|\downarrow\rangle|^2=\sin^2\frac{\theta}{2}.$$

Write $L_s=|l_s|^2$ and $R_s=|r_s|^2$. Distinct incoming and outgoing spin channels add as probabilities:

$$\mathcal T=\cos^2\frac{\theta}{2}\,(L_\uparrow R_\uparrow+L_\downarrow R_\downarrow)+\sin^2\frac{\theta}{2}\,(L_\uparrow R_\downarrow+L_\downarrow R_\uparrow).$$

At $\theta=0$ the first bracket alone remains, so it is the parallel transmission. At $\theta=180^\circ$ the second alone remains. Summing over transverse modes preserves this form:

$$\mathcal T(E,\theta)=\cos^2\frac{\theta}{2}\,\mathcal T_P(E)+\sin^2\frac{\theta}{2}\,\mathcal T_{AP}(E).$$

Since $\cos^2(\theta/2)=(1+\cos\theta)/2$ and $\sin^2(\theta/2)=(1-\cos\theta)/2$, the transmission is linear in $\cos\theta$ at each energy.

The argument keeps a single pass through the barrier. An electron may also reflect at the right face, return to the left face and try again. For a barrier of width $d$ and decay constant $\kappa$, this round trip multiplies the amplitude by a factor of order $e^{-2\kappa d}$. It involves the right magnetization more than once, and can therefore add higher powers of $\cos\theta$. The linear law is the leading result for an opaque barrier.

### (b) The Seebeck coefficient at any angle

Put $c=\cos\theta$. Inserting the law of part (a) into $K_0$ and $K_1$ gives

$$G(\theta)=\frac{1+c}{2}G_P+\frac{1-c}{2}G_{AP},$$

$$G(\theta)S(\theta)=\frac{1+c}{2}G_PS_P+\frac{1-c}{2}G_{AP}S_{AP}.$$

Dividing the second line by the first, and cancelling the common factor $1/2$,

$$S(\theta)=\frac{G_PS_P(1+c)+G_{AP}S_{AP}(1-c)}{G_P(1+c)+G_{AP}(1-c)} .$$

Now insert $G_P=2G_{AP}$ and cancel $G_{AP}$. In $\mu$V/K,

$$S(\theta)=\frac{40(1+c)+50(1-c)}{2(1+c)+(1-c)}=\frac{90-10c}{3+c}.$$

The end points are recovered: $80/4=20$ at $c=1$ and $100/2=50$ at $c=-1$. For perpendicular magnetizations $c=0$, and

$$S(90^\circ)=\frac{90}{3}=30\ \mu\text{V/K}.$$

The plain mean is wrong. At $90^\circ$ the transmission is indeed halfway between its two end values, and so are $G$ and $GS$. The Seebeck coefficient is a quotient of these two quantities, and a quotient of means is not the mean of the quotients. The general difference is

$$S(90^\circ)-\frac{S_P+S_{AP}}{2}
=\frac{2G_PS_P+2G_{AP}S_{AP}-(G_P+G_{AP})(S_P+S_{AP})}{2(G_P+G_{AP})}.$$

Expanding the product in the numerator leaves $G_PS_P+G_{AP}S_{AP}-G_PS_{AP}-G_{AP}S_P$, which factorizes:

$$S(90^\circ)-\frac{S_P+S_{AP}}{2}=\frac{(G_P-G_{AP})(S_P-S_{AP})}{2(G_P+G_{AP})}.$$

Here it equals $(1)(-30)/(2\cdot3)=-5\ \mu$V/K. It vanishes if the two conductances, or the two Seebeck coefficients, are equal.

A second limit shows the role of the weights. For a general ratio $\rho=G_P/G_{AP}$,

$$S(90^\circ)=\frac{\rho S_P+S_{AP}}{\rho+1}=S_P+\frac{S_{AP}-S_P}{\rho+1}.$$

When $\rho$ is large, the perpendicular junction has almost the parallel Seebeck coefficient. The change towards $S_{AP}$ then takes place mostly between $90^\circ$ and $180^\circ$. The present junction already shows this tendency: $S$ is 22.37 at $45^\circ$ and 42.34 $\mu$V/K at $135^\circ$, so the first quarter of the rotation produces a much smaller change than the last.

The same result follows from a circuit with two thermoelectric sources in parallel. At $90^\circ$ their conductances are $G_P/2$ and $G_{AP}/2$, and zero total current requires

$$\frac{G_P}{2}(V+S_P\Delta T)+\frac{G_{AP}}{2}(V+S_{AP}\Delta T)=0 .$$

With $V=-30\ \mu\text{V/K}\times\Delta T$, the brackets are proportional to $-10$ and $+20$. The conductances are in the ratio $2:1$, so the two currents cancel. The sources represent the two groups of spin transitions in part (a), not two separate regions of the barrier.

### (c) Where the plain mean occurs

Set $S=35\ \mu$V/K:

$$90-10c=35(3+c)=105+35c\quad\Rightarrow\quad -15=45c\quad\Rightarrow\quad c=-\frac13 .$$

The angle is $109.47^\circ$. There the two weights are equal, since $2(1+c)=4/3$ and $1-c=4/3$. The magnetizations must be turned beyond $90^\circ$ to compensate for the larger parallel conductance.

### (d) Linear conductance alone is not sufficient

The conductance fixes $K_0$, whereas the Seebeck coefficient also needs $K_1$. A change in transmission that is odd about the chemical potential can leave the first untouched and alter the second.

An explicit case uses $x=(E-\mu)/k_BT$ and a small constant $\tau$:

$$\mathcal T_P=2\tau\left(1-a_P\tanh\frac{x}{2}\right),\qquad
\mathcal T_{AP}=\tau\left(1-a_{AP}\tanh\frac{x}{2}\right).$$

In the variable $x$ the thermal weight is $w(x)=\tfrac14\,\text{sech}^2(x/2)$, which is even and has unit area. Thus $\int w\tanh(x/2)\,dx=0$, and the conductance ratio is 2. For $K_1$ we need

$$\int x\,w\tanh\frac{x}{2}\,dx
=-\frac14\int x\,\frac{d}{dx}\text{sech}^2\frac{x}{2}\,dx
=\frac14\int \text{sech}^2\frac{x}{2}\,dx=1 .$$

The first equality uses $\frac{d}{dx}\text{sech}^2(x/2)=-\text{sech}^2(x/2)\tanh(x/2)$. The second is integration by parts, with a vanishing boundary term. Hence $K_1/K_0=-a\,k_BT$ and $S=(k_B/e)a$ in each end state. The choices $a_P=eS_P/k_B$ and $a_{AP}=eS_{AP}/k_B$ reproduce the given data.

Now add to the linear law the term

$$\delta\mathcal T=-b\,\tau\sin^2\theta\,\tanh\frac{x}{2}.$$

It vanishes in both end states and contributes nothing to $K_0$ at any angle. The conductance therefore remains linear in $\cos\theta$. At $90^\circ$, in units where $G_{AP}=1$, we have $G=3/2$, and the original $GS=45\ \mu$V/K becomes $45\ \mu\text{V/K}+(k_B/e)b$. Thus

$$S(90^\circ)=30\ \mu\text{V/K}+\frac{2}{3}\frac{k_B}{e}b .$$

Taking $(k_B/e)b=7.5\ \mu$V/K, or $b=0.0870$, gives $35\ \mu$V/K. The transmission stays positive. Scaling from $b$ gives $a_{AP}=0.0870\times50/7.5=0.580$ and $2a_P=0.464$. The total coefficient of $-\tau\tanh(x/2)$ is therefore at most $0.580+0.087=0.667$, while the constant part is at least $\tau$.

So the answer to (d) is no. Given that $G$ lies halfway between its end values at $90^\circ$, the value $30\ \mu$V/K requires $GS$ to lie halfway between its own end values too. Linearity of the transmission at every relevant energy guarantees this.

### A scattering test of the weighted mean

The single-pass argument can be tested by solving the full two-spin wave-matching problem, including repeated reflections. The model has normal incidence and one band per spin. The band bottoms lie 2.05 eV and 0.05 eV below the chemical potential; the barrier top lies 1.0 eV above the chemical potential. The effective mass is 0.4 electron masses inside the barrier and the free-electron mass in the leads. It is a test of the angular rule, not a calculation of MgO.

For a width of 1.2 nm at 300 K, the model has $G_P/G_{AP}=1.958$, $S_P=-39.450$ and $S_{AP}=-101.382\ \mu$V/K. The weighted mean predicts

$$\frac{1.958(-39.450)+(-101.382)}{2.958}=-60.387\ \mu\text{V/K}.$$

The Seebeck coefficient computed directly at $90^\circ$ is $-60.383\ \mu$V/K, whereas the plain mean is $-70.416\ \mu$V/K. These values use an energy window of $\pm15\,k_BT$. Widening it to $\pm20\,k_BT$ shifts the Seebeck coefficients by up to $0.008\ \mu$V/K, but leaves the difference between the direct value and the weighted mean at about $0.004\ \mu$V/K. The negative signs mean that transmission is weighted towards energies above the chemical potential; the rule does not depend on the sign.

With everything else fixed and the width reduced to 0.2 nm, the direct value is $-39.064$ and the weighted mean $-40.479\ \mu$V/K. The discrepancy is 3.6% of the direct value, while $G(90^\circ)$ departs from the linear law by only 0.6%. At this width the Seebeck coefficient is the more sensitive indicator that the opaque-barrier law is failing. This is not a general rule: at 0.1 nm the same model gives a departure of 1.2% in $S$ and 3.1% in $G$.

### (e) The device and the neglected effects

The area is $(0.1\ \mu\text{m})^2=0.01\ \mu\text{m}^2$. Hence the parallel resistance is $10/0.01=1000\ \Omega$, so that $G_P=1.00$ mS and $G_{AP}=0.50$ mS. At $90^\circ$,

$$V=-S\Delta T=-(30\ \mu\text{V/K})(0.010\ \text{K})=-0.300\ \mu\text{V}.$$

The plain mean would have given $-0.350\ \mu$V. In the parallel-source picture, the partial currents are

$$I_P=(0.50\ \text{mS})(0.200-0.300)\ \mu\text{V}=-50\ \text{pA},$$

$$I_{AP}=(0.25\ \text{mS})(0.500-0.300)\ \mu\text{V}=+50\ \text{pA}.$$

The resistance-area product, nanometre barrier and twofold conductance change are rough typical values for junctions with an MgO barrier. The Seebeck coefficients are the data of the exercise, not measured MgO values, and 10 mK is an assumed temperature drop. The model also assumes that the whole thermovoltage arises at the barrier. The metal layers contribute too, by an amount that depends strongly on the thermal resistance assumed for the barrier and its interfaces.

**Metal layers.** Take 5 nm of metal with thermal conductivity 20 W/(m K), and 1.2 nm of barrier with 4 W/(m K). These are rough assumed values, and thermal resistance at the interfaces is ignored. The same heat flux crosses both, so the ratio of temperature drops is

$$\frac{\Delta T_{metal}}{\Delta T}=\frac{5/20}{1.2/4}=0.83 .$$

If the metal has a Seebeck coefficient of $-20\ \mu$V/K relative to the measuring wires, it adds $-16.7\ \mu$V per kelvin across the barrier. The apparent coefficients at $0^\circ$, $90^\circ$ and $180^\circ$ become 3.3, 13.3 and 33.3 $\mu$V/K. With these inputs the absolute value at $90^\circ$ is more than halved, but this overstates the effect if the interfaces resist heat flow. The barrier as given has a thermal resistance of $0.3\times10^{-9}$ m$^2$K/W, while two interfaces of conductance 1 GW/(m$^2$K) each would add $2\times10^{-9}$ m$^2$K/W. The ratio then falls to 0.11 and the offset to $-2.2\ \mu$V/K. At 0.5 GW/(m$^2$K) the offset is $-1.2\ \mu$V/K, about the size of the $5^\circ$ angle error below. The weighted rule survives, because its weights add to one: adding the same constant to $S_P$ and $S_{AP}$ adds that constant to their weighted mean. This requires the metal contribution to be independent of $\theta$.

**Series resistance.** A wire resistance of $50\ \Omega$ carries no current at open circuit and leaves the voltage unchanged. It does falsify the conductance ratio measured with two terminals, which becomes $2050/1050=1.952$. Using that ratio as the weight would predict $30.16\ \mu$V/K instead of 30.

**Angle.** Since $S=(90-10c)/(3+c)$ is steep near $90^\circ$, a setting of $95^\circ$ gives $31.20\ \mu$V/K. A $5^\circ$ error thus matters more here than the assumed series resistance.

**Heat flow.** The temperature drop could change with magnetic state because electrons carry some of the heat. A Wiedemann–Franz estimate for the parallel state puts the electronic heat conductance of the barrier at $2.2\times10^{-4}$ of the lattice part. Two interfaces of 0.5 to 1 GW/(m$^2$K) in series with the lattice path raise this fraction to about 2 to $3\times10^{-3}$. In either case a common $\Delta T$ is a good approximation at fixed heat flux.

**Finite temperature difference.** Take the smooth transmissions of part (d), without the added term, and place the two temperatures symmetrically about 300 K and the two chemical potentials symmetrically about their equilibrium value. The full Fermi-function current then gives $29.9990\ \mu$V/K at $\Delta T=10$ K. If the cold side is held at 300 K instead, the mean temperature is higher and the result is about $30.2\ \mu$V/K. At 10 mK either choice changes the coefficient by less than $0.001\ \mu$V/K, which is negligible here.

Inelastic tunnelling and spin-orbit coupling have not been estimated. Either could change the energy-resolved angular law, so a measured departure from the weighted mean would not by itself identify its cause. The remaining computed values are listed in the numerical output.

## Calculated quantities

```
Inputs: G_P/G_AP = 2.0, S_P = 20, S_AP = 50 uV/K
Weighted mean S(90 deg) = 30.00 uV/K
Plain mean = 35.00 uV/K
S from zero current at 0 deg = 20.00 uV/K
S from zero current at 45 deg = 22.37 uV/K
S from zero current at 90 deg = 30.00 uV/K
S from zero current at 95 deg = 31.20 uV/K
S from zero current at 135 deg = 42.34 uV/K
S from zero current at 180 deg = 50.00 uV/K
Angle at which S equals the plain mean = 109.47 deg
Scattering model (normal incidence, one band per spin):
 band bottoms = -2.05, -0.05 eV
 barrier height = 1.0 eV, mass = 0.4 m_e
 opaque barrier, width = 1.2 nm:
  G_P/G_AP = 1.958, mean P transmission = 1.85e-03
  S_P = -39.450, S_AP = -101.382 uV/K
  S(90 deg) computed = -60.383 uV/K
  weighted = -60.387, plain = -70.416 uV/K
  relative departure of G(90 deg) from linear = 1.9e-05
 thin barrier, width = 0.2 nm:
  G_P/G_AP = 1.749, mean P transmission = 8.12e-01
  S_P = -20.830, S_AP = -74.848 uV/K
  S(90 deg) computed = -39.064 uV/K
  weighted = -40.479, plain = -47.839 uV/K
  relative departure of G(90 deg) from linear = 6.3e-03
Counterexample with the same linear G(theta):
 odd-term amplitude / AP transmission = 0.0870
 S(90 deg) = 35.00 uV/K
Device in the MgO regime (rough typical values):
 T = 300 K, dT = 10 mK, barrier = 1.2 nm
 RA = 10 ohm um^2, side = 100 nm
 G_P = 1.00 mS, G_AP = 0.50 mS
 thermovoltage V_hot - V_cold at 90 deg = -0.300 uV
 same with the plain mean = -0.350 uV
 circulating currents: P part -50.0 pA, AP part 50.0 pA
Neglected effects:
 S(90 deg) at dT = 10 K: 29.9990 uV/K
 5 deg angle error changes S by 1.20 uV/K
 series resistance 50 ohm: ratio = 1.952
  S(90 deg) inferred from that ratio = 30.16 uV/K
 electron/lattice heat conductance of barrier = 2.2e-04
 heat conductivity: barrier 4, metal 20 W/(m K)
 metal: 5 nm, S relative to wires = -20 uV/K
 metal/barrier temperature drop = 0.83
 common offset = -16.7 uV per K across the barrier
 shifted P, 90 deg, AP = 3.3, 13.3, 33.3 uV/K
```
